Silver budget for primary Ag₃Sn plates in an undercooled solder ball

Conventions. All compositions are mass fractions; a percentage of composition means mass percent. C₀ is the silver content of the alloy, C that of the liquid at a given moment, C_p that of Ag₃Sn. I call Ag₃Sn primary if it forms before tin nucleates. Tin nucleates at T_n. The liquidus C_L(T) is the silver content of liquid in equilibrium with Ag₃Sn, and "extended" means that I continue this curve to temperatures at which tin would be stable but has not yet nucleated.

Premises. The ball exchanges no matter with its surroundings, has a uniform temperature and a uniform liquid, and is never colder than T_n before tin nucleates. Ag₃Sn has its formula composition. C_L depends on temperature alone and rises with it. I leave out the effect of surface curvature on C_L.


PROBLEM 1. What the compounds take out of the liquid

Find the silver fraction C_p of Ag₃Sn and the copper fraction q of Cu₆Sn₅. Use atomic masses of 107.868 amu for Ag, 118.710 amu for Sn and 63.546 amu for Cu.

Solution. I weigh one formula unit of each compound and divide by it the mass of the element I want:

C_p = 3 M_Ag / (3 M_Ag + M_Sn) = 0.7316

q = 6 M_Cu / (6 M_Cu + 5 M_Sn) = 0.3911

Each gram of Ag₃Sn therefore binds 0.732 g of silver. Since C_p is larger than C₀ in the solder treated below, the growth of Ag₃Sn drains the liquid of silver faster than it drains it of mass. The next problem turns this into a balance.


PROBLEM 2. Mass fraction of Ag₃Sn from the liquid composition

Ag₃Sn is the one solid that forms. The liquid starts with mass M₀ and silver content C₀ < C_p. Find the mass fraction f of Ag₃Sn when the liquid has reached the silver content C.

Solution. Let M be the mass of the remaining liquid. When a mass dm of Ag₃Sn forms, the liquid loses dm in total and C_p dm of silver:

dM = −dm
d(MC) = −C_p dm = C_p dM

I expand d(MC) = M dC + C dM and collect the terms:

dM/M = dC/(C_p − C)

Integrating from C₀ to C gives

ln(M/M₀) = −ln[(C_p − C)/(C_p − C₀)]

M/M₀ = (C_p − C₀)/(C_p − C)

and since f = 1 − M/M₀,

f = (C₀ − C)/(C_p − C).

This is the lever rule. I obtained it without asking the solid to re-equilibrate: every layer of Ag₃Sn has the same composition, so the order in which the layers formed leaves no trace in the balance.


PROBLEM 3. The ceiling set by the nucleation of tin

Ag₃Sn is still the one solid that forms before tin, and C_L(T_n) < C₀ < C_p. Find the largest primary fraction. Then write it in terms of the undercooling ΔT = T_E − T_n for a linear liquidus

C_L(T) = C_E + β(T − T_E), β > 0,

where T_E is the eutectic temperature of the model and C_E the silver content of its eutectic liquid.

Solution. First I ask which way f moves as the liquid is drained:

df/dC = −(C_p − C₀)/(C_p − C)² < 0.

The lower C gets, the more Ag₃Sn there is. So I need the lowest C that can be reached before tin appears.

Ag₃Sn grows while the liquid is supersaturated, C > C_L(T), and stops growing at C = C_L(T). Growth at temperature T thus cannot carry C below C_L(T). Before tin nucleates T ≥ T_n, and C_L rises with T, so C_L(T) ≥ C_L(T_n). The floor for C is C_L(T_n), and

f ≤ [C₀ − C_L(T_n)]/[C_p − C_L(T_n)].

Equality holds if the liquid has come to equilibrium with Ag₃Sn when tin nucleates. Slower growth leaves C above the floor and f below the ceiling.

With the linear liquidus, C_L(T_n) = C_E − βΔT, and the ceiling becomes

f_ceiling = (C₀ − C_E + βΔT)/(C_p − C_E + βΔT).

Its slope,

df_ceiling/dΔT = β(C_p − C₀)/(C_p − C_E + βΔT)²,

is positive: a delay in the nucleation of tin raises the silver budget of the plates.


PROBLEM 4. Copper joins the balance

The alloy also contains a copper fraction K₀, and some Cu₆Sn₅ may form before tin does. I take Cu₆Sn₅ to be free of silver and Ag₃Sn to be free of copper. Find the ceiling on f that holds for any amount of Cu₆Sn₅.

Solution. Let g be the mass fraction of Cu₆Sn₅ in the ball. The liquid fraction is then 1 − f − g, and the silver balance reads

C₀ = f C_p + (1 − f − g) C.

Solving for f,

f = [C₀ − (1 − g)C]/(C_p − C).

For g = 0 this returns the result of Problem 2. At fixed C,

df/dg = C/(C_p − C) > 0.

Cu₆Sn₅ removes liquid but no silver. The silver left behind is concentrated and can feed more Ag₃Sn. The lever rule with g = 0 is therefore not the ceiling once copper takes part.

Two limits close the argument. The copper bound in Cu₆Sn₅ cannot exceed the copper present, so

g ≤ g_m = K₀/q.

And at fixed g,

df/dC = −[(1 − g)C_p − C₀]/(C_p − C)²,

which is negative as long as C₀ < (1 − g_m)C_p. The lowest C again gives the largest f. The floor of Problem 3 stays in place, because the formation of Cu₆Sn₅ raises C. Hence

f_max = [C₀ − (1 − g_m) C_L(T_n)]/[C_p − C_L(T_n)].

The same reasoning tells me when no plate can form at all. Without Ag₃Sn, the liquid has C = C₀/(1 − g), which is at most C₀/(1 − g_m). If

C₀ ≤ (1 − g_m) C_L(T_n),

the liquid is never supersaturated with Ag₃Sn before tin nucleates.


PROBLEM 5. From mass fraction to one disc

The ball is a sphere of diameter D and mean density ρ_b, both taken at T_n just before tin nucleates. All primary Ag₃Sn, of density ρ_p, sits in one flat circular disc of thickness h. Find its diameter d and the condition for it to fit inside the ball.

Solution. The ball has mass ρ_b πD³/6. The plate volume is

V_p = f (ρ_b/ρ_p) πD³/6.

Setting V_p = πd²h/4 gives

d = √[4V_p/(πh)] = D √[2fρ_b D/(3ρ_p h)].

If a disc of the same thickness holds a share w of V_p, its diameter is d√w. At given h, the single disc is thus the widest one the budget allows.

The disc has the most room when its centre is at the centre of the ball. Its rim then lies at a distance √[(d/2)² + (h/2)²] from the centre, so it fits if

d² + h² ≤ D².

I put u = h/D and s = 2fρ_b/(3ρ_p), so that d² = D²s/u. The condition becomes

u − u³ ≥ s.

The left side rises from 0 to its maximum 2/(3√3) at u = 1/√3. For s below that maximum, the smallest positive root u₁ of u − u³ = s gives the thinnest single disc that can hold the whole budget inside the ball:

h_min = u₁D.


PROBLEM 6. A Sn-3.8Ag-0.7Cu BGA ball undercooled by 20 K

A ball of diameter D = 600 µm contains 3.8 percent Ag and 0.7 percent Cu. Tin nucleates 20 K below T_E, here the temperature at which the model liquid coexists with tin, Ag₃Sn and Cu₆Sn₅. Find the largest primary Ag₃Sn fraction and the diameter of a single disc that holds it.

I use these assumed model parameters:
eutectic silver content C_E = 3.5 percent;
liquidus slope β = 0.08 percent per K;
mean ball density ρ_b = 7.0 g/cm³;
Ag₃Sn density ρ_p = 10 g/cm³;
disc thickness h = 10 µm.

Solution. The extended liquidus gives the floor for the liquid:

C_L(T_n) = C_E − βΔT = 1.90 percent Ag.

With Ag₃Sn as the one solid, the lever rule of Problem 3 gives

f = 2.67 percent.

Now I admit copper. At most g_m = K₀/q = 1.79 percent of the ball can be Cu₆Sn₅, and the ceiling of Problem 4 is

f_max = 2.71 percent.

The copper term raises the ceiling by 1.8 percent of its value. I keep it, because f_max covers every amount of Cu₆Sn₅ from none to g_m.

The silver account at this ceiling is:
in primary Ag₃Sn: 52.3 percent of all silver;
left in the liquid: 47.7 percent.

The plate volume is V_p = 0.00215 mm³, and the single disc has the diameter

d = √[4V_p/(πh)] = 523 µm.

This is 87.2 percent of the ball diameter. The test d² + h² < D² is met, so the disc fits. The thinnest single disc that could hold the same budget has h_min = 7.60 µm. For a smaller thickness, the full budget cannot lie in one flat disc inside the ball.

To isolate the effect of undercooling, I repeat the calculation with ΔT = 0, where C_L(T_n) = C_E. The ceiling is then 0.521 percent, and a disc of the same thickness has a diameter of 229 µm. In this model, the 20 K of undercooling multiplies the silver budget by 5.21 and the disc diameter by the square root of that, 2.28.

The last condition of Problem 4 gives the silver content that rules out primary plates at the same undercooling and copper content:

C₀ ≤ (1 − g_m) C_L(T_n) = 1.87 percent.

These values belong to the model ball with the assumed parameters. The bound itself rests on the mass balance, the rising liquidus and the premises stated at the start.